# The Mott density of shallow donors and free-electron screening at 300 K: a numerical check

```python
# Result under test: the Mott estimate n_c = (C / a)^3 for shallow donors,
# with C = 0.26 (adopted empirical constant) and a = 1.59 nm.
# a: effective Bohr radius; eps: static relative permittivity;
# mass: band mass in electron masses; q: inverse screening length;
# kf, ef: Fermi wave number and energy if all donor electrons are free.
# Working units are nm and eV; densities are printed in cm^-3.
# Scaled units: length a, energy e^2/(4 pi eps0 eps a) = 2 * binding energy.
import numpy as np
from math import pi, sqrt, exp, gamma
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.spatial import cKDTree

C_MOTT = 0.26
a = 1.59
eps = 9.0
eps_high = 4.0        # rough high-frequency permittivity
phonon = 0.050        # eV, rough polar phonon energy
mobility = 10.0       # cm^2/Vs, rough amorphous-oxide value
thickness = 30.0      # nm
PER_CM3 = 1e21        # 1 nm^-3 in cm^-3

bohr = sc.physical_constants["Bohr radius"][0] * 1e9
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9          # eV nm
mass = eps * bohr / a
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18    # eV nm^2
binding = rydberg * mass / eps**2
kt300 = sc.k * 300 / sc.e


def radial_ground(m, strength, q, box, step, vector=False):
    """Lowest s state of -u''/(2m) - strength exp(-q r)/r u."""
    r = np.arange(1, int(round(box / step))) * step
    diag = 1 / (m * step**2) - strength * np.exp(-q * r) / r
    off = np.full(len(r) - 1, -1 / (2 * m * step**2))
    if vector:
        e, v = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
        return e[0], r, v[:, 0]
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Isolated donor, solved in Hartree units with the actual mass and eps
a_au = a / bohr
e_iso, r_iso, u_iso = radial_ground(mass, 1 / eps, 0.0, 25 * a_au,
                                    0.01 * a_au, True)
assert abs(-e_iso * 2 * rydberg / binding - 1) < 1e-3
peak = r_iso[np.argmax(u_iso**2)] * bohr
assert abs(peak / a - 1) < 0.015      # grid step is one per cent of a

# Counting plane waves in a periodic box (two spins)
idx = np.arange(-46, 47)
rad2 = (idx[:, None, None]**2 + idx[None, :, None]**2
        + idx[None, None, :]**2).ravel()


def box_density(k, length):
    return 2 * np.count_nonzero(rad2 <= (k * length / (2 * pi))**2) / length**3


length = 200.0
k_test = 2 * pi * 40 / length
e_test = h2m * k_test**2
n_test = box_density(k_test, length)
assert abs(n_test / (k_test**3 / (3 * pi**2)) - 1) < 5e-3
e_up, e_dn = 1.1 * e_test, 0.9 * e_test
slope = (box_density(sqrt(e_up / h2m), length)
         - box_density(sqrt(e_dn / h2m), length)) / (e_up - e_dn)
assert abs(slope / (1.5 * n_test / e_test) - 1) < 0.02
q2_count = 4 * pi * coulomb / eps * slope
assert abs(q2_count * a**2 / (4 / pi * k_test * a) - 1) < 0.02


def screening_scaled(n):
    """q*a from the derived zero-temperature formula."""
    return sqrt(4 / pi * (3 * pi**2 * n)**(1 / 3) * a)


# Screened potential: field equation away from the donor, and total charge
q0, r0, d = 0.8, 1.7, 1e-3
rphi = lambda r: np.exp(-q0 * r)
lap = (rphi(r0 + d) - 2 * rphi(r0) + rphi(r0 - d)) / d**2 / r0
assert abs(lap / (q0**2 * rphi(r0) / r0) - 1) < 1e-5
cloud = quad(lambda r: 4 * pi * r**2 * q0**2 / (4 * pi)
             * np.exp(-q0 * r) / r, 0, np.inf)[0]
assert abs(cloud - 1) < 1e-8


# Loss of the last bound state: zero-energy solution becomes flat
def end_slope(q):
    s = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-q * r) / r * y[0]],
                    (s, 40.0), [s - s**2, 1 - 2 * s], method="DOP853",
                    rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


q_crit = brentq(end_slope, 0.9, 1.5, xtol=1e-8)
assert radial_ground(1, 1, q_crit - 0.04, 200, 0.02) < 0
assert radial_ground(1, 1, q_crit + 0.04, 200, 0.02) > 0


# Mott constants implied by the two marks, from a density search in nm and eV
def q_from_density(n):
    fermi = h2m * (3 * pi**2 * n)**(2 / 3)
    return a * sqrt(4 * pi * coulomb / eps * 1.5 * n / fermi)


def implied_constant(q):
    n = brentq(lambda x: q_from_density(x) - q, 1e-6, 1.0, xtol=1e-14)
    return n**(1 / 3) * a


c_simple, c_bound = implied_constant(1.0), implied_constant(q_crit)
for c_val, q_val in ((c_simple, 1.0), (c_bound, q_crit)):
    assert abs(c_val / (pi * q_val**2 / (4 * (3 * pi**2)**(1 / 3))) - 1) < 1e-6
assert c_simple < C_MOTT < c_bound

# The estimate
n_c = (C_MOTT / a)**3
assert abs(n_c * PER_CM3 / 4.4e18 - 1) < 0.02
kf = (3 * pi**2 * n_c)**(1 / 3)
ef = h2m * kf**2
q_c = screening_scaled(n_c)

# Screened binding at n_c: grid against a variational exponential basis
e_grid = radial_ground(1, 1, q_c, 100, 0.01)
e_coarse = radial_ground(1, 1, q_c, 100, 0.02)
e_small_box = radial_ground(1, 1, q_c, 70, 0.01)
z = np.geomspace(0.1, 4.0, 8)
s = z[:, None] + z[None, :]
e_var = eigh(np.outer(z, z) / s**3 - 1 / (s + q_c)**2, 2 / s**3,
             eigvals_only=True)[0]
assert abs(e_grid - e_var) < 5e-5
assert abs(e_grid - e_coarse) < 2e-5 and abs(e_grid - e_small_box) < 2e-5
assert -0.05 < e_grid / 0.5 < 0       # bound, but by under 5% of isolated
unit_mev = 2000 * binding
table = []
for n_cm in (1e17, 1e18):
    qq = screening_scaled(n_cm / PER_CM3)
    table.append((n_cm, qq, -radial_ground(1, 1, qq, 100, 0.01) * unit_mev))
assert binding * 1000 > table[0][2] > table[1][2] > -e_grid * unit_mev

# Random donors: mean nearest-neighbour distance
spacing = n_c**(-1 / 3)
nearest = gamma(4 / 3) * (3 / (4 * pi * n_c))**(1 / 3)
rng = np.random.default_rng(7)
number = 20000
side = (number / n_c)**(1 / 3)
points = rng.random((number, 3)) * side
dist = cKDTree(points, boxsize=side).query(points, k=2)[0][:, 1]
assert abs(dist.mean() / nearest - 1) < 0.015


# Fermi-Dirac density and its derivative with respect to chemical potential
def fermi_gas(eta, kt):
    pref = (kt / h2m)**1.5 / (2 * pi**2)
    top = sqrt(max(eta, 0) + 40)
    occ = lambda x: 1 / (1 + np.exp(x * x - eta))
    n = pref * quad(lambda x: 2 * x * x * occ(x), 0, top, limit=200)[0]
    dn = pref / kt * quad(lambda x: 2 * x * x * occ(x) * (1 - occ(x)),
                          0, top, limit=200)[0]
    return n, dn


n_hi, n_lo = fermi_gas(1.01, kt300)[0], fermi_gas(0.99, kt300)[0]
assert abs((n_hi - n_lo) / (0.02 * kt300) / fermi_gas(1.0, kt300)[1] - 1) < 1e-4
n_cold, dn_cold = fermi_gas(60.0, 0.001)
ef_cold = h2m * (3 * pi**2 * n_cold)**(2 / 3)
assert abs(dn_cold / (1.5 * n_cold / ef_cold) - 1) < 2e-3
eta_c = brentq(lambda t: fermi_gas(t, kt300)[0] - n_c, -5, 20)
screen_ratio = fermi_gas(eta_c, kt300)[1] / (1.5 * n_c / ef)
target = 1.5 * n_c / ef
eta_w = brentq(lambda t: fermi_gas(t, kt300)[1] - target, -5, 20)
n_warm = fermi_gas(eta_w, kt300)[0]
assert screen_ratio < 1 and n_warm > n_c


# Thermal ionization of isolated donors
def band_states(kt):
    return 2 * (kt / (4 * pi * h2m))**1.5


def ionized(nd, kt):
    k_eq = band_states(kt) / 2 * exp(-binding / kt)
    return 2 / (1 + sqrt(1 + 4 * nd / k_eq))


nd_low = 1e17 / PER_CM3
eta_n = brentq(lambda t: fermi_gas(t, kt300)[0]
               - nd_low / (1 + 2 * exp(t + binding / kt300)), -15, 5)
frac300 = ionized(nd_low, kt300)
assert abs(fermi_gas(eta_n, kt300)[0] / nd_low / frac300 - 1) < 0.02
frac10 = ionized(nd_low, kt300 / 30)
assert frac10 < 1e-6 < frac300

# Disorder measure kf*l = hbar kf^2 mobility / e, tested with free flights
# (test units: hbar = e = 1)
flights = rng.exponential(2.3, 400000)
m_t, k_t, force = 0.3, 0.7, 0.01
mu_t = np.sum(0.5 * force / m_t * flights**2) / np.sum(flights) / force
path_t = k_t / m_t * flights.mean()
assert abs(k_t * path_t / (k_t**2 * mu_t) - 1) < 0.02
kfl = sc.hbar * (kf * 1e9)**2 * mobility * 1e-4 / sc.e
mu_needed = mobility / kfl
assert kfl < 1

# Lattice polarization: repeat the estimate with the high-frequency value
a_high = eps_high * bohr / mass
n_high = (C_MOTT / a_high)**3

print(f"Mott constant (adopted): {C_MOTT:.2f}")
print(f"effective Bohr radius: {a:.2f} nm")
print(f"static relative permittivity: {eps:.1f}")
print(f"implied band mass: {mass:.4f} electron masses")
print(f"isolated donor binding energy: {binding*1000:.1f} meV")
print(f"isolated binding from radial grid: {-e_iso*2000*rydberg:.1f} meV")
print(f"C/a: {C_MOTT/a:.5f} nm^-1")
print(f"critical density: {n_c:.6f} nm^-3")
print(f"critical density: {n_c*PER_CM3:.3e} cm^-3")
print(f"spacing n_c^(-1/3): {spacing:.2f} nm = {spacing/a:.2f} a")
print(f"mean nearest-neighbour distance, formula: {nearest:.2f} nm")
print(f"mean nearest-neighbour distance, sampled: {dist.mean():.2f} nm")
print(f"Fermi wave number at n_c: {kf:.4f} nm^-1")
print(f"Fermi energy at n_c: {ef*1000:.1f} meV")
print(f"screening q*a at n_c: {q_c:.4f}")
print(f"screening length at n_c: {a/q_c:.3f} nm")
print(f"q/kf at n_c: {q_c/a/kf:.2f}")
print(f"q*a where the bound state vanishes: {q_crit:.4f}")
print(f"Mott constant from q*a = 1: {c_simple:.4f}")
print(f"density from q*a = 1: {(c_simple/a)**3*PER_CM3:.2e} cm^-3")
print(f"Mott constant from loss of bound state: {c_bound:.4f}")
print(f"density from loss of bound state: {(c_bound/a)**3*PER_CM3:.2e} cm^-3")
for n_cm, qq, eb in table:
    print(f"at {n_cm:.0e} cm^-3: q*a = {qq:.3f}, screened binding {eb:.2f} meV")
print(f"screened binding at n_c: {-e_grid*unit_mev:.3f} meV")
print(f"same, variational basis: {-e_var*unit_mev:.3f} meV")
print(f"shift on halving grid step: {abs(e_grid-e_coarse)*unit_mev:.1e} meV")
print(f"shift, box 70 a to 100 a: {abs(e_grid-e_small_box)*unit_mev:.1e} meV")
print(f"screened/isolated binding at n_c: {-2*e_grid:.4f}")
print(f"n_c if a is 10% smaller: {n_c/0.9**3*PER_CM3:.2e} cm^-3")
print(f"n_c if a is 10% larger: {n_c/1.1**3*PER_CM3:.2e} cm^-3")
print(f"thermal energy at 300 K: {kt300*1000:.2f} meV")
print(f"Fermi energy / thermal energy at 300 K: {ef/kt300:.2f}")
print(f"q^2 at 300 K / q^2 at 0 K, density n_c: {screen_ratio:.3f}")
print(f"density for same screening at 300 K: {n_warm*PER_CM3:.2e} cm^-3")
print(f"band density of states N_c at 300 K: "
      f"{band_states(kt300)*PER_CM3:.2e} cm^-3")
print(f"ionized fraction, 1e17 cm^-3, 300 K: {frac300:.3f}")
print(f"ionized fraction, 1e17 cm^-3, 10 K: {frac10:.1e}")
print(f"high-frequency permittivity (rough): {eps_high:.1f}")
print(f"phonon energy (rough): {phonon*1000:.0f} meV")
print(f"binding energy / phonon energy: {binding/phonon:.2f}")
print(f"Bohr radius with high-frequency permittivity: {a_high:.3f} nm")
print(f"n_c with high-frequency permittivity: {n_high*PER_CM3:.2e} cm^-3")
print(f"ratio to the static estimate: {n_high/n_c:.1f}")
print(f"mobility (rough): {mobility:.0f} cm^2/Vs")
print(f"kf*l at n_c for this mobility: {kfl:.3f}")
print(f"mobility needed for kf*l = 1: {mu_needed:.0f} cm^2/Vs")
print(f"film thickness: {thickness:.0f} nm")
print(f"film thickness / donor spacing: {thickness/spacing:.1f}")
print("every check passed")
```

Printed output:

```
Mott constant (adopted): 0.26
effective Bohr radius: 1.59 nm
static relative permittivity: 9.0
implied band mass: 0.2995 electron masses
isolated donor binding energy: 50.3 meV
isolated binding from radial grid: 50.3 meV
C/a: 0.16352 nm^-1
critical density: 0.004372 nm^-3
critical density: 4.372e+18 cm^-3
spacing n_c^(-1/3): 6.12 nm = 3.85 a
mean nearest-neighbour distance, formula: 3.39 nm
mean nearest-neighbour distance, sampled: 3.38 nm
Fermi wave number at n_c: 0.5059 nm^-1
Fermi energy at n_c: 32.6 meV
screening q*a at n_c: 1.0120
screening length at n_c: 1.571 nm
q/kf at n_c: 1.26
q*a where the bound state vanishes: 1.1906
Mott constant from q*a = 1: 0.2539
density from q*a = 1: 4.07e+18 cm^-3
Mott constant from loss of bound state: 0.3599
density from loss of bound state: 1.16e+19 cm^-3
at 1e+17 cm^-3: q*a = 0.539, screened binding 13.15 meV
at 1e+18 cm^-3: q*a = 0.791, screened binding 4.71 meV
screened binding at n_c: 0.907 meV
same, variational basis: 0.907 meV
shift on halving grid step: 1.1e-03 meV
shift, box 70 a to 100 a: 3.2e-08 meV
screened/isolated binding at n_c: 0.0180
n_c if a is 10% smaller: 6.00e+18 cm^-3
n_c if a is 10% larger: 3.29e+18 cm^-3
thermal energy at 300 K: 25.85 meV
Fermi energy / thermal energy at 300 K: 1.26
q^2 at 300 K / q^2 at 0 K, density n_c: 0.615
density for same screening at 300 K: 9.02e+18 cm^-3
band density of states N_c at 300 K: 4.11e+18 cm^-3
ionized fraction, 1e17 cm^-3, 300 K: 0.788
ionized fraction, 1e17 cm^-3, 10 K: 7.4e-14
high-frequency permittivity (rough): 4.0
phonon energy (rough): 50 meV
binding energy / phonon energy: 1.01
Bohr radius with high-frequency permittivity: 0.707 nm
n_c with high-frequency permittivity: 4.98e+19 cm^-3
ratio to the static estimate: 11.4
mobility (rough): 10 cm^2/Vs
kf*l at n_c for this mobility: 0.168
mobility needed for kf*l = 1: 59 cm^2/Vs
film thickness: 30 nm
film thickness / donor spacing: 4.9
every check passed
```
